**Inverse-square diffusion and the heat equation: symbolic and numerical tests**

For a positive concentration $c$ with diffusivity $K/c^2$, the position $X(s,t)$ of the flux-following cumulative dose $s$ obeys $X_t=KX_{ss}$, and $c=1/X_s$. The program asserts the underlying identity symbolically for an arbitrary function $X$. It then asserts that the mapped solutions agree with direct finite-volume solutions of the nonlinear equation, for a bump in a sealed slab and for a half-space with fixed surface concentration $c_0$ and background $c_b$. The largest differences printed are $1.9\times10^{-5}$ in scaled units for the slab and $1.3\times10^{-6}c_0$ for the half-space. Further assertions show that dose counted from an open surface needs a drift term, and that the kick-out reaction reduces to the inverse-square law when self-interstitials are few. For rough parameters of gold in silicon near 1000 °C, the uptake of substitutional gold after one hour is $1.56\times10^{13}$ cm$^{-2}$ per face. The output also sizes some neglected effects. For the assumed, poorly known $D_I$ and without dislocations, the largest are a furnace error of +10 K (+35 %) and a vacancy path as strong as the interstitial one (+17.5 %).

## Verification by program

```python
"""
Result under test: if c_t = (K c^-2 c_x)_x with c > 0, the position X(s,t)
of the flux-following cumulative dose s (s_x = c, s_t = K c_x / c^2)
obeys the linear heat equation X_t = K X_ss, and c = 1 / X_s.

Symbols: c concentration, x depth, t time, K = D c^2 (constant),
c0 surface concentration, cb initial background, Q uptake through one face
(substitutional gold only in the example),
a = Q / (2 sqrt(K t)).
Scaled variables: c in c0, x in sqrt(K t)/c0, time in the anneal time;
the scaled equation then has K = 1.
Example: gold in silicon by the kick-out reaction; rough parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.special import erf, erfc


def band_pattern(size, reach):
    offsets = list(range(-reach, reach + 1))
    return diags([np.ones(size - abs(k)) for k in offsets], offsets,
                 format="csc")


def solve_direct(faces, centres, start, times, surface=None, vacancy=0.0):
    """Finite volumes in x for c_t = (c^-2 c_x + vacancy c_x)_x.
    surface=None seals the left face; the right face is always sealed."""
    widths, gaps = np.diff(faces), np.diff(centres)

    def potential(c):
        return vacancy * c - 1 / c

    def rate(_, c):
        p = potential(c)
        slope = np.zeros(len(faces))
        slope[1:-1] = np.diff(p) / gaps
        if surface is not None:
            slope[0] = (p[0] - potential(surface)) / (centres[0] - faces[0])
        return np.diff(slope) / widths

    run = solve_ivp(rate, (0, times[-1]), start, method="BDF", t_eval=times,
                    rtol=1e-7, atol=1e-9,
                    jac_sparsity=band_pattern(len(start), 1))
    assert run.success
    return run.y.T


def solve_kickout(faces, centres, background, storage, speed):
    """Substitutional gold c and self-interstitials y (in equilibrium units)
    with reaction speed*(1 - c*y); storage = C_I^eq / c0."""
    widths, gaps = np.diff(faces), np.diff(centres)
    n = len(centres)

    def rate(_, state):
        c, y = state[0::2], state[1::2]
        reaction = speed * (1 - c * y)
        slope = np.zeros(n + 1)
        slope[1:-1] = np.diff(y) / gaps
        slope[0] = (y[0] - 1) / (centres[0] - faces[0])
        change = np.empty(2 * n)
        change[0::2] = reaction
        change[1::2] = (np.diff(slope) / widths + reaction) / storage
        return change

    start = np.ones(2 * n)
    start[0::2] = background
    run = solve_ivp(rate, (0, 1), start, method="BDF", t_eval=[1.0],
                    rtol=1e-6, atol=1e-8,
                    jac_sparsity=band_pattern(2 * n, 2))
    assert run.success
    return run.y[0::2, -1]


def uptake_root(ratio):
    """Root a for ratio = c0/cb."""
    return brentq(lambda a: np.sqrt(np.pi) * a * np.exp(a * a)
                  * (1 + erf(a)) - (ratio - 1), 0, 5, xtol=1e-13)


# Symbolic change of variables for an arbitrary function X(s,t)
s, t, K = sp.symbols("s t K", positive=True)
X = sp.Function("X")(s, t)
Xs = X.diff(s)
conc = 1 / Xs


def d_x(f):
    return f.diff(s) / Xs


def d_t(f):
    return f.diff(t) - X.diff(t) / Xs * f.diff(s)


nonlinear = d_t(conc) - d_x(K / conc**2 * d_x(conc))
claimed = -((X.diff(t) - K * X.diff(s, 2)) / Xs).diff(s) / Xs
assert sp.simplify((nonlinear - claimed).doit()) == 0

# Sealed slab: generic positive bump, heat series against direct solution
def bump(x):
    return 0.3 + np.exp(-((x - 0.4) / 0.15)**2)


slab_time = 0.004
slab_faces = np.linspace(0, 1, 401)
slab_centres = (slab_faces[1:] + slab_faces[:-1]) / 2
slab_start = bump(slab_centres)
slab_direct = solve_direct(slab_faces, slab_centres, slab_start,
                           [slab_time])[-1]
fine_x = np.linspace(0, 1, 8001)
fine_s = cumulative_trapezoid(bump(fine_x), fine_x, initial=0)
slab_dose = fine_s[-1]
labels = np.linspace(0, slab_dose, 8001)
slab_x = labels / slab_dose
slab_v = np.full_like(labels, 1 / slab_dose)
for n in range(1, 41):
    k = n * np.pi / slab_dose
    b = 2 / slab_dose * trapezoid((fine_x - fine_s / slab_dose)
                                  * np.sin(k * fine_s) * bump(fine_x), fine_x)
    b *= np.exp(-k * k * slab_time)
    slab_x = slab_x + b * np.sin(k * labels)
    slab_v = slab_v + b * k * np.cos(k * labels)
assert slab_v.min() > 0
slab_mapped = np.interp(slab_centres, slab_x, 1 / slab_v)
slab_error = np.max(abs(slab_mapped - slab_direct))
assert slab_error < 2e-3
assert np.max(abs(slab_direct - slab_start)) > 0.1

# Gold in silicon near 1000 C: rough typical values
temperature = 1273.0        # K
c0 = 1e16                   # cm^-3, substitutional solubility
cb = 2e15                   # cm^-3, initial background
transport_I = 3e6           # cm^-1 s^-1, D_I * C_I^eq
D_I = 1e-6                  # cm^2/s, poorly known
D_gold_i = 7e-5             # cm^2/s, interstitial gold
C_gold_i = 5e14             # cm^-3, interstitial gold
n_intrinsic = 1e19          # cm^-3
anneal = 3600.0             # s
half_wafer = 350e-4         # cm

K_gold = transport_I * c0
dose_unit = np.sqrt(K_gold * anneal)
length = dose_unit / c0
um = length * 1e4
ratio = c0 / cb
background = cb / c0
a = uptake_root(ratio)
Q = 2 * a * dose_unit

# Mapped half-space solution in scaled variables
B = (ratio - 1) / (1 + erf(a))


def mapped_x(z):
    return 2 * (ratio * z + B * (np.exp(-z * z) / np.sqrt(np.pi)
                                 - z * erfc(z)))


z_grid = np.linspace(-a, 7, 40001)
x_grid = mapped_x(z_grid)
c_grid = 1 / (ratio - B * erfc(z_grid))

# Direct solution from the initial step, sealed at the wafer midplane
far = half_wafer / length
cells = 400
faces = far * np.sinh(4 * np.linspace(0, 1, cells + 1)) / np.sinh(4)
centres = far * np.sinh(4 * (np.arange(cells) + 0.5) / cells) / np.sinh(4)
widths = np.diff(faces)
flat = np.full(cells, background)
times = [0.98, 1.0, 1.02]
history = solve_direct(faces, centres, flat, times, surface=1.0)
gains = (history - background) @ widths
direct, gain = history[1], gains[1]
profile_error = np.max(abs(np.interp(centres, x_grid, c_grid) - direct))
assert profile_error < 2e-3
assert abs(gain / (2 * a) - 1) < 2e-3

# Dose counted from the surface: the heat equation needs a drift term
curves = [CubicSpline(np.append(0, np.cumsum(c * widths)), faces)
          for c in history]
probe = np.linspace(0.5, 3.0, 11)
x_t = (curves[2](probe) - curves[0](probe)) / 0.04
x_ss = curves[1](probe, 2)
drift = (gains[2] - gains[0]) / 0.04 * curves[1](probe, 1)
drift_error = np.max(abs(x_t - x_ss + drift))
no_drift_error = np.min(abs(x_t - x_ss))
assert drift_error < 0.02
assert no_drift_error > 0.5
# uptake from dopant content when v = 1/c is wrongly kept at its surface value at label zero
wrong_gain = (1 - background) * 2 / np.sqrt(np.pi)
assert abs(wrong_gain / gain - 1) > 0.2

# Kick-out reaction reduces to the inverse-square law for few interstitials
limit = solve_kickout(faces, centres, background, 1e-5, 1e4)
limit_gain = (limit - background) @ widths
assert abs(limit_gain / gain - 1) < 5e-3
assert np.max(abs(limit - direct)) < 5e-3

# Sizes of neglected effects
C_I = transport_I / D_I
stored = solve_kickout(faces, centres, background, C_I / c0, 1e4)
stored_change = (stored - background) @ widths / gain - 1
vacancy_change = []
for strength in (0.2, 1.0):
    c = solve_direct(faces, centres, flat, [1.0], 1.0, strength)[-1]
    vacancy_change.append((c - background) @ widths / gain - 1)
z_mid = brentq(lambda z: mapped_x(z) - far, 0, 7)
midplane = B * erfc(z_mid) / ratio
supply_drop = Q / (2 * anneal) * half_wafer / (D_gold_i * C_gold_i)
fill_time = half_wafer**2 / D_gold_i
dislocations = 0.01 * cb / (transport_I * (ratio - 1) * anneal)
kB = constants.k / constants.e
inverse_shift = (1 / temperature - 1 / (temperature + 10)) / kB
E_I, E_sol = 4.8, 1.8       # eV, rough activation energies
hot_c0 = c0 * np.exp(E_sol * inverse_shift)
hot_K = K_gold * np.exp((E_I + E_sol) * inverse_shift)
hot_Q = 2 * uptake_root(hot_c0 / cb) * np.sqrt(hot_K * anneal)

print("SEALED SLAB, scaled units (K = 1, length = 1)")
print(f"time {slab_time:.3f}, total dose {slab_dose:.4f}")
print(f"peak c at start {slab_start.max():.4f}")
print(f"peak c at end, direct {slab_direct.max():.4f}")
print(f"peak c at end, mapped {slab_mapped.max():.4f}")
print(f"largest difference in c {slab_error:.1e}")
print("GOLD IN SILICON, rough inputs")
print(f"temperature {temperature:.0f} K, time {anneal:.0f} s")
print(f"surface c0 {c0:.1e} cm^-3, background cb {cb:.1e} cm^-3")
print(f"D_I C_I^eq {transport_I:.1e} cm^-1 s^-1")
print(f"half wafer thickness {half_wafer*1e4:.0f} um")
print("RESULTS")
print(f"K {K_gold:.2e} cm^-4 s^-1")
print(f"D at c0 {K_gold/c0**2:.2e} cm^2/s")
print(f"D at cb {K_gold/cb**2:.2e} cm^2/s")
print(f"sqrt(K t) {dose_unit:.4e} cm^-2")
print(f"length sqrt(K t)/c0 {um:.3f} um")
print(f"root a {a:.5f}, coefficient B*c0 {B:.5f}")
print(f"substitutional uptake Q per face, mapped {Q:.4e} cm^-2")
print(f"substitutional uptake Q per face, direct {gain*dose_unit:.4e} cm^-2")
print(f"depth where c = c0/2: {np.interp(-0.5,-c_grid,x_grid)*um:.2f} um")
print("depth um | c mapped | c direct (cm^-3)")
for depth in (5, 10, 20, 50, 100, 200):
    cm = np.interp(depth / um, x_grid, c_grid) * c0
    cd = CubicSpline(centres, direct)(depth / um) * c0
    print(f"{depth:5d} | {cm:.3e} | {cd:.3e}")
print(f"largest profile difference {profile_error:.1e} c0")
print("DOSE COUNTED FROM THE SURFACE (scaled)")
print(f"largest residual with drift {drift_error:.1e}")
print(f"smallest residual without drift {no_drift_error:.2f}")
print(f"uptake from dopant content if drift is omitted {wrong_gain*dose_unit:.3e} cm^-2")
print("KICK-OUT REACTION, few-interstitial limit")
print(f"uptake relative to inverse-square law {limit_gain/gain:.4f}")
print("NEGLECTED EFFECTS, rough sizes")
print(f"vacancy path 0.2: uptake {100*vacancy_change[0]:+.1f} %")
print(f"vacancy path 1.0: uptake {100*vacancy_change[1]:+.1f} %")
print(f"D_I taken {D_I:.0e} cm^2/s, C_I^eq {C_I:.0e} cm^-3")
print(f"initial C_I/C_I^eq after kick-out {ratio:.1f}")
print(f"C_I/c in background {C_I*ratio/cb:.4f}")
print(f"interstitial storage: uptake {100*stored_change:+.1f} %")
print(f"one-face excess at midplane {midplane:.1e} of cb")
print(f"Au_i: D {D_gold_i:.0e} cm^2/s, C {C_gold_i:.0e} cm^-3")
print(f"Au_i level drop to midplane {100*supply_drop:.2f} %")
print(f"Au_i filling time {fill_time:.0f} s")
print(f"dislocations for 1 % rise of cb (capture factor omitted) {dislocations:.0f} cm^-2")
print(f"c0 / intrinsic carrier density {c0/n_intrinsic:.0e}")
print(f"activation energies {E_I:.1f} (D_I C_I), {E_sol:.1f} (c0) eV")
print(f"furnace +10 K: uptake {100*(hot_Q/Q-1):+.0f} %")
print("all tests passed")
```

Running it gives:

```
SEALED SLAB, scaled units (K = 1, length = 1)
time 0.004, total dose 0.5658
peak c at start 1.2999
peak c at end, direct 1.0073
peak c at end, mapped 1.0073
largest difference in c 1.9e-05
GOLD IN SILICON, rough inputs
temperature 1273 K, time 3600 s
surface c0 1.0e+16 cm^-3, background cb 2.0e+15 cm^-3
D_I C_I^eq 3.0e+06 cm^-1 s^-1
half wafer thickness 350 um
RESULTS
K 3.00e+22 cm^-4 s^-1
D at c0 3.00e-10 cm^2/s
D at cb 7.50e-09 cm^2/s
sqrt(K t) 1.0392e+13 cm^-2
length sqrt(K t)/c0 10.392 um
root a 0.75061, coefficient B*c0 2.33707
substitutional uptake Q per face, mapped 1.5601e+13 cm^-2
substitutional uptake Q per face, direct 1.5601e+13 cm^-2
depth where c = c0/2: 14.97 um
depth um | c mapped | c direct (cm^-3)
    5 | 7.374e+15 | 7.374e+15
   10 | 5.911e+15 | 5.911e+15
   20 | 4.375e+15 | 4.375e+15
   50 | 2.819e+15 | 2.819e+15
  100 | 2.191e+15 | 2.191e+15
  200 | 2.006e+15 | 2.006e+15
largest profile difference 1.3e-06 c0
DOSE COUNTED FROM THE SURFACE (scaled)
largest residual with drift 2.2e-04
smallest residual without drift 1.08
uptake from dopant content if drift is omitted 9.381e+12 cm^-2
KICK-OUT REACTION, few-interstitial limit
uptake relative to inverse-square law 1.0007
NEGLECTED EFFECTS, rough sizes
vacancy path 0.2: uptake +3.8 %
vacancy path 1.0: uptake +17.5 %
D_I taken 1e-06 cm^2/s, C_I^eq 3e+12 cm^-3
initial C_I/C_I^eq after kick-out 5.0
C_I/c in background 0.0075
interstitial storage: uptake +2.1 %
one-face excess at midplane 8.9e-07 of cb
Au_i: D 7e-05 cm^2/s, C 5e+14 cm^-3
Au_i level drop to midplane 0.22 %
Au_i filling time 18 s
dislocations for 1 % rise of cb (capture factor omitted) 463 cm^-2
c0 / intrinsic carrier density 1e-03
activation energies 4.8 (D_I C_I), 1.8 (c0) eV
furnace +10 K: uptake +35 %
all tests passed
```
